# Simple-man cut-offs: $2U_p$, 3.17 $U_p$ and 10.0 $U_p$

An electron set free at rest in a linearly polarised laser field of ponderomotive energy $U_p$ leaves the pulse with at most $2U_p$ if it undergoes no collision. It returns to its parent ion with at most 3.17 $U_p$, and it leaves the pulse with at most 10.0 $U_p$ if it scatters elastically there. 

## 1. Premises of the simple-man model

SI units are used. The electron has mass $m$ and charge $-e$, with $e>0$.

**P1, field.** The field is uniform in space and polarised along $x$, with $E=-\partial A/\partial t$. The vector potential $A$ vanishes before and after the pulse. The pulse has a flat part, on which

$$E=E_0\cos\varphi,\qquad A=-\frac{E_0}{\omega}\sin\varphi,\qquad \varphi=\omega t .$$

All births and returns considered lie on this flat part. The field has a crest at $\varphi=0$.

**P2, motion.** The free electron is a classical, non-relativistic particle. Outside a collision it feels the electric force of the laser and no other: the Coulomb force of the ion and the magnetic force are omitted.

**P3, birth.** The electron appears at a time $t_0$, at the origin, with zero velocity. Every birth phase $\varphi_0=\omega t_0$ is admitted.

**P4, collision.** The ion is fixed at the origin. A returning electron either passes unaffected or undergoes one instantaneous collision that conserves energy. In it the electron recombines, scatters elastically, or ejects a second electron. The binding energies $I_1$ of the atom and $I_2$ of the singly charged ion keep their field-free values.

These premises are the range of validity of all that follows. They assign no probability to a birth or a collision, so "cut-off" means the largest energy on any admitted trajectory.

## 2. Drift momentum and scaled trajectories

Newton's law reads $m\dot v=-eE=e\,\partial A/\partial t$. Since $A$ does not depend on position, the quantity

$$p=mv-eA(t)$$

is constant between collisions, whatever the envelope of the pulse. The condition $v(t_0)=0$ fixes it:

$$p=-eA(t_0)=mv_0\sin\varphi_0,\qquad v_0=\frac{eE_0}{m\omega}. \tag{1}$$

In atomic units, $e=m=1$, this is $p=-A(t_0)$. The minus sign rests on two conventions, the charge $-e$ and the relation $E=-\partial A/\partial t$.

Measure velocity in units of $v_0$ and length in units of $x_0=v_0/\omega$, writing $u=v/v_0$ and $\xi=x/x_0$. Then $mv=p+eA$ gives the velocity, and one integration of $d\xi/d\varphi=u$ from $\xi(\varphi_0)=0$ gives the position:

$$u=\sin\varphi_0-\sin\varphi,\qquad \xi=\cos\varphi-\cos\varphi_0+(\varphi-\varphi_0)\sin\varphi_0 . \tag{2}$$

The motion is a uniform drift with velocity $v_0\sin\varphi_0$ plus an oscillation of amplitude $x_0$. Neither $E_0$ nor $\omega$ appears in (2). Every kinetic energy on these trajectories is therefore $mv_0^2$ times a function of phases, which is why the cut-offs are pure numbers times a single energy.

## 3. The cut-off for direct electrons

The ponderomotive energy is the cycle average of the kinetic energy of the oscillation alone. With $\langle\sin^2\varphi\rangle=1/2$,

$$U_p=\frac{mv_0^2}{4}=\frac{e^2E_0^2}{4m\omega^2}. \tag{3}$$

A scaled velocity $u$ thus carries the kinetic energy $2U_pu^2$. Averaging this over a cycle of (2), the cross term drops out and leaves $2U_p\sin^2\varphi_0+U_p$.

The second term does not reach the detector. By P1 the field is uniform, so $p$ stays constant while the pulse is switched off, and at the end $A=0$ and $mv=p$. A direct electron, meaning one that has undergone no collision, has the final energy

$$\mathcal E_{\rm dir}=\frac{p^2}{2m}=2U_p\sin^2\varphi_0\le 2U_p . \tag{4}$$

The bound is reached for birth at a zero of the field, where $|A|$ is largest. An electron born at a crest ends at rest.

## 4. Solving the return condition

A return at phase $\varphi_1>\varphi_0$ requires $\xi(\varphi_1)=0$:

$$\cos\varphi_1-\cos\varphi_0+(\varphi_1-\varphi_0)\sin\varphi_0=0 . \tag{5}$$

This equation is transcendental in $\varphi_1$ at given $\varphi_0$. It can be solved in closed form if the time of flight is taken as the independent variable. Introduce the half-excursion $\theta$ and the mid-phase $\sigma$ by

$$\varphi_0=\sigma-\theta,\qquad \varphi_1=\sigma+\theta,\qquad \theta>0 .$$

The flight lasts $\theta/\pi$ optical cycles. The addition theorems give $\cos\varphi_1-\cos\varphi_0=-2\sin\sigma\sin\theta$ and $\sin\varphi_0=\sin\sigma\cos\theta-\cos\sigma\sin\theta$. After division by $-2\theta$, (5) becomes

$$b\sin\sigma+a\cos\sigma=0,\qquad a=\sin\theta,\qquad b=\frac{\sin\theta}{\theta}-\cos\theta .$$

The functions $a$ and $b$ have no common zero for $\theta>0$, because $a=0$ implies $b=\pm1$. With $\rho=\sqrt{a^2+b^2}$ the solutions are

$$\sin\sigma=\pm\frac{a}{\rho},\qquad \cos\sigma=\mp\frac{b}{\rho}. \tag{6}$$

The two signs differ by a shift of $\sigma$ through $\pi$. Such a shift reverses the field, the velocity and the position, and changes no energy. We keep the upper sign.

Insert (6) into the addition theorems and use $\cos\theta=a/\theta-b$. For the birth phase and the return velocity $u_1=\sin\varphi_0-\sin\varphi_1=-2\cos\sigma\sin\theta$ this gives

$$\sin\varphi_0=\frac{a^2}{\theta\rho},\qquad \cos\varphi_0=\frac{C}{\rho},\qquad u_1=\frac{2ab}{\rho}, \tag{7}$$

where

$$C=a^2-b\cos\theta=\rho^2-\frac{ab}{\theta}=1-\frac{\sin2\theta}{2\theta}>0 .$$

The last inequality follows from $\sin z<z$ for $z>0$. Every returning trajectory, however many times it has already passed the ion, is now labelled by one number $\theta$.

## 5. Which electrons come back

In (7), $\sin\varphi_0\ge0$ and $\cos\varphi_0>0$. A returning electron is therefore born with $0\le\varphi_0<\pi/2$, or half a cycle later for the other sign in (6). These are the quarter cycles in which $|E|$ decreases. An electron born while $|E|$ increases has no solution of (5).

The converse, and both maxima below, need a few derivatives. With a prime for $d/d\theta$, the definitions give $a'=a/\theta-b$ and $b'=a-b/\theta$. Hence

$$(ab)'=a^2-b^2,\qquad \rho\rho'=\frac{a^2-b^2}{\theta},\qquad \left(\frac{a^2}{\theta}\right)'=\frac{a^2}{\theta^2}-\frac{2ab}{\theta}.$$

Apply the quotient rule to (7). In both results the factor $\rho^2-ab/\theta=C$ can be taken out:

$$u_1'=\frac{2(a^2-b^2)\,C}{\rho^3},\qquad (\sin\varphi_0)'=-\frac{2ab\,C}{\theta\rho^3}. \tag{8}$$

On $0<\theta<\pi$ we have $a>0$. Also $b>0$ there, because $\theta b$ starts from zero and has the derivative $\theta\sin\theta>0$. By (8), $\sin\varphi_0$ then falls monotonically. It tends to $1$ as $\theta\to0$, where $a\sim\theta$ and $b\sim\theta^2/3$, and it is $0$ at $\theta=\pi$.

Each birth phase in $0\le\varphi_0<\pi/2$ thus has one return with $0<\theta\le\pi$, which is its first. The nearer the birth is to the crest, the longer the flight. Values $\theta>\pi$ describe later returns.

## 6. The largest energy at first return

The kinetic energy at return follows from (7):

$$K=2U_pu_1^2=U_p\,\frac{8a^2b^2}{a^2+b^2}. \tag{9}$$

Its derivative is $4U_pu_1u_1'$. Since $C>0$, (8) shows that a non-zero $K$ is stationary if and only if $a^2=b^2$. Define

$$g(\theta)=\frac{b}{a}=\frac1\theta-\cot\theta,\qquad g'=\frac{1}{\sin^2\theta}-\frac{1}{\theta^2}>0 .$$

The stationary points are the solutions of $g=\pm1$. On $0<\theta<\pi$ the function $g$ rises from $0$ to $\infty$, so there is a single solution $\theta_*$, and it has $g=1$. It lies above $\pi/2$, because $g(\pi/2)=2/\pi<1$. Since $K$ vanishes at both ends of the interval, this point is a maximum.

At $a=b$ we have $\rho=\sqrt2\,a$, and (9) reduces to $4a^2U_p$. The result is

$$K_{\max}=\kappa U_p,\qquad \kappa=4\sin^2\theta_*,\qquad \frac{1}{\theta_*}-\cot\theta_*=1 . \tag{10}$$

Numerical solution gives $\theta_*=$ 2.0428 and $\kappa=$ 3.1731.

The timing needs no further root. With $a=b$, (6) gives $\sin\sigma=-\cos\sigma=1/\sqrt2$, so $\sigma=3\pi/4$ and

$$\varphi_{0*}=\frac{3\pi}{4}-\theta_*,\qquad \varphi_{1*}=\frac{3\pi}{4}+\theta_* . \tag{11}$$

The electron is born 18.0° after the crest. It returns at 252.0°, after an excursion of 0.650 cycle.

On first returns $K$ rises from zero to $K_{\max}$ and falls back to zero. Each energy in between is therefore delivered by two trajectories: a short one with $\theta<\theta_*$, born after $\varphi_{0*}$, and a long one with $\theta>\theta_*$, born before it.

## 7. Later returns

Section 6 covers first returns. To make (10) a bound on all returns, observe that $K$ vanishes at every multiple of $\pi$. On each interval between neighbouring multiples its largest value is therefore taken at a stationary point, where $g=\pm1$ and $K=4U_p\sin^2\theta$. Using $\sin^2\theta=1/(1+\cot^2\theta)$ and $\cot\theta=1/\theta-g$,

$$K=\frac{4U_p}{1+(1/\theta-g)^2},\qquad g=\pm1 . \tag{12}$$

For $g=-1$ the denominator exceeds $2$, so $K<2U_p$. For $g=+1$ the denominator increases with $\theta$ once $\theta>1$. All roots with $g=+1$ satisfy $\theta\ge\theta_*>\pi/2$, so the first gives the largest energy. This proves that $\kappa U_p$ is the maximum over all returns.

The first three maxima are:

| $g$ | Excursion $\theta/\pi$ in cycles | $K/U_p$ |
|---|---|---|
| $+1$ | 0.650 | 3.173 |
| $-1$ | 1.213 | 1.542 |
| $+1$ | 1.718 | 2.404 |

By (12), the two families approach $2U_p$ from above and from below as $\theta\to\infty$.

## 8. The harmonic cut-off

The potential energy of the electron in the laser field is $eEx$, which vanishes at the origin. Just before the collision the energy of the electron is therefore $K$. This is the instantaneous kinetic energy (9), which contains both drift and oscillation, and it differs from the drift energy (4).

After recombination into the state from which it came, the electron has the energy $-I_1$. If the difference is emitted as one photon of angular frequency $\Omega$, P4 gives $\hbar\Omega=K+I_1$. Hence

$$\hbar\Omega_{\max}=I_1+\kappa U_p . \tag{13}$$

In units of the laser photon energy the cut-off lies at $(I_1+\kappa U_p)/\hbar\omega$. The coefficient $1$ of $I_1$ follows from the premises that birth and recombination take place at the origin and that the bound level is unshifted.

## 9. How an elastic collision raises the final energy

An elastic collision with the fixed ion keeps the speed and turns the velocity through an angle $\chi$. The vector potential has the same value immediately before and after, so the constant of motion $\mathbf p=m\mathbf v-e\mathbf A$ changes by the change of $m\mathbf v$. In units of $mv_0$ its new components along and across the polarisation are

$$w_\parallel=u_1\cos\chi+\sin\varphi_1,\qquad w_\perp=u_1\sin\chi .$$

By the argument of section 3, the energy after the pulse is

$$\mathcal E=2U_p\left(u_1^2+2u_1\sin\varphi_1\cos\chi+\sin^2\varphi_1\right). \tag{14}$$

The collision itself transfers no energy. It changes the velocity relative to the oscillating force, and the field does the additional work afterwards.

Expression (14) is linear in $\cos\chi$, so on any trajectory its largest value lies at $\chi=0$ or at $\chi=\pi$. For $\chi=0$ we have $w_\parallel=\sin\varphi_0$, which is the direct electron with at most $2U_p$. Any larger maximum must belong to $\chi=\pi$, for which

$$\mathcal E_{\rm back}=2U_pW^2,\qquad W=-w_\parallel=\sin\varphi_0-2\sin\varphi_1=2u_1-\sin\varphi_0 . \tag{15}$$

If the two phases were independent, $|W|$ could reach $3$ and the energy $18U_p$. They are tied together by (5), and the maximum has to be sought under that constraint.

## 10. The backscattering cut-off

Substituting (7) into (15) imposes the constraint, and (8) supplies the derivative:

$$W=\frac{4ab-a^2/\theta}{\rho},\qquad W'=\frac{2C}{\rho^3}\left[2(a^2-b^2)+\frac{ab}{\theta}\right]. \tag{16}$$

The bracket does not vanish at $a=0$, so it may be divided by $a^2$. The stationary points obey

$$2\theta\,(g^2-1)=g,\qquad\text{that is}\qquad g=g_\pm(\theta)=\frac{1}{4\theta}\pm\sqrt{1+\frac{1}{16\theta^2}} . \tag{17}$$

The branch $g_+$ exceeds $1$ and decreases with $\theta$. The other branch is $g_-=-1/g_+$, which lies between $-1$ and $0$. On $0<\theta<\pi$ the increasing positive function $g$ crosses $g_+$ once, at a point $\theta_b$. Since $g(\theta_b)>1=g(\theta_*)$, we have $\theta_b>\theta_*$: this is a long trajectory.

To compare all stationary points, express the energy through $g$ alone. From (17), $1/\theta=2(g-1/g)$, and therefore

$$4g-\frac1\theta=\frac{2(1+g^2)}{g},\qquad \cot\theta=g-\frac2g,\qquad a^2=\frac{g^2}{g^4-3g^2+4}.$$

Inserting these into $W^2=a^2(4g-1/\theta)^2/(1+g^2)$ gives, at any stationary point,

$$\frac{\mathcal E_{\rm back}}{U_p}=H(y)=\frac{8(1+y)}{y^2-3y+4},\qquad y=g^2 . \tag{18}$$

The denominator has no real zero, and

$$\frac{dH}{dy}=\frac{8(7-2y-y^2)}{(y^2-3y+4)^2}$$

is positive for $0\le y<2\sqrt2-1$. Numerical solution of (17) gives $\theta_b=$ 2.1530 and $y_b=$ 1.2608, which lies inside this range.

Every later stationary point has a smaller $y$: on the branch $g_+$ because $g_+$ decreases, and on the branch $g_-$ because $g_-^2<1$. Each therefore has a smaller energy. The ends of the intervals give less as well, since $W=0$ at positive multiples of $\pi$ and $W\to-1$ as $\theta\to0$. The maximum over all returns and all scattering angles is

$$\mathcal E_{\max}=\kappa_bU_p,\qquad \kappa_b=H(y_b). \tag{19}$$

Its value is $\kappa_b=$ 10.008, slightly above the integer $10$. For very long flights $y\to1$, and the stationary energies tend to $H(1)U_p=8U_p$.

By (7), the electron that reaches (19) is born 15.0° after the crest. It returns at 261.7°, after 0.685 cycle, with the kinetic energy 3.112 $U_p$. This is less than $K_{\max}$, but the collision occurs nearer to the extremum of $A$ at $\varphi=3\pi/2$, which increases the term $\sin\varphi_1$ in the drift. The trajectory of section 6, when backscattered, ends with the smaller energy 9.776 $U_p$.

## 11. The threshold for freeing a second electron

In non-sequential double ionisation by direct impact, the returning electron ejects a second one from the ground state of the ion. Both electrons are at the origin immediately afterwards, with kinetic energies $K_1$ and $K_2$. By P4,

$$K=I_2+K_1+K_2 .$$

Kinetic energies are not negative, so this channel requires $K\ge I_2$. By sections 6 and 7, a trajectory that meets the requirement exists if and only if $\kappa U_p\ge I_2$. The threshold is

$$\kappa U_p=I_2 . \tag{20}$$

The first binding energy does not enter, because by P3 the first electron starts its flight already free.

The cycle-averaged intensity of a plane wave in vacuum is $\mathcal I=\varepsilon_0cE_0^2/2$. With (3) and the wavelength $\lambda=2\pi c/\omega$, the threshold intensity is

$$\mathcal I_{\rm th}=\frac{2\varepsilon_0cm\omega^2}{e^2}\,\frac{I_2}{\kappa}=\frac{8\pi^2\varepsilon_0mc^3}{e^2\lambda^2}\,\frac{I_2}{\kappa}. \tag{21}$$

At threshold a single trajectory per half cycle contributes, and it leaves $K_1=K_2=0$. Both electrons are then at rest at the origin at the phase $\varphi_{1*}$, so (1) applies to each with $\varphi_{1*}$ as birth phase. From (11), $\varphi_{0*}+\varphi_{1*}=3\pi/2$, and thus $\sin\varphi_{1*}=-\cos\varphi_{0*}$. Each electron acquires

$$p=-mv_0\cos\varphi_{0*},\qquad \mathcal E_{\rm pair}=2U_p\cos^2\varphi_{0*} . \tag{22}$$

The two electrons leave in the same direction, each with 1.81 $U_p$, although the collision left them no kinetic energy. The direction reverses for collisions in the next half cycle.

## 12. Example: a magnesium-like model atom

Take a model atom with two active electrons and the assumed binding energies $I_1=$ 7.5 eV and $I_2=$ 15 eV. The numbers below belong to this model and are not data for real Mg. Let the wavelength be 3000 nm, so that the photon energy is 0.413 eV and the optical period is 10.0 fs.

Equation (20) puts the threshold at $U_p=$ 4.73 eV. By (21) the intensity is 5.63 × 10¹² W/cm², which corresponds to a field amplitude of 6.51 V/nm and an oscillation amplitude $x_0=$ 2.90 nm.

The electron that just frees its partner is born 0.499 fs after a crest and returns 6.51 fs later. At this intensity the energies are:

| Quantity | Formula | Energy in eV |
|---|---|---|
| Direct cut-off, (4) | $2U_p$ | 9.45 |
| Largest return energy, (10) | $\kappa U_p=I_2$ | 15 |
| Harmonic cut-off, (13) | $I_1+\kappa U_p$ | 22.5 |
| Backscattering cut-off, (19) | $\kappa_bU_p$ | 47.3 |
| Each electron of the pair, (22) | $2U_p\cos^2\varphi_{0*}$ | 8.56 |

The harmonic cut-off lies at 54.4 laser photon energies. At threshold it equals $I_1+I_2$, the energy needed to remove both electrons from the model atom. Since (20) fixes $U_p$ through $I_2$ alone, all five energies in the table are independent of the wavelength, while the intensity at which they are reached scales as $\lambda^{-2}$.